Hindered rotation in ethane: Pitzer–Gwinn approximation and harmonic errors

The two methyl groups of ethane can turn against each other about the CC bond. At room temperature thermal energy is well below the barrier, which suggests a vibration, but not so far below it that the potential explored is a parabola. A harmonic partition function therefore gives the torsion an entropy and an enthalpy that are somewhat wrong. To find the errors, the torsion must be treated as a rotation hindered by a periodic potential.

Take two rigid coaxial tops with moments I1, I2 and angles φ1, φ2. Define φ = φ1 − φ2, measured from the staggered minimum, and χ = (I1φ1 + I2φ2)/(I1 + I2). Up to a constant in φ,

φ1 = χ + I2φ/(I1 + I2),  φ2 = χ − I1φ/(I1 + I2).

In ½I1φ̇1² + ½I2φ̇2² the cross terms ±I1I2χ̇φ̇/(I1 + I2) cancel. The coefficient of φ̇² is ½(I1I2² + I2I1²)/(I1 + I2)², so

T_kin = ½(I1 + I2)χ̇² + ½Iφ̇²,  I = I1I2/(I1 + I2).

For ethane I is half the moment of one methyl group. With constant I, a threefold cosine and no coupling to other vibrations, the torsional Hamiltonian is

H = −B d²/dφ² + V(φ),  B = ħ²/2I,  V = (V3/2)(1 − cos 3φ).

"Exact" below means exact for this model, and energies are counted from the potential minimum.

The boundary condition retains a link to overall rotation. For equal tops, write the wave function as exp(iKχ)f(φ). Turning one top by 2π changes χ by π and φ by 2π, so single-valuedness requires f(φ + 2π) = (−1)^K f(φ). Periodic functions may nevertheless be used for every K at 298.15 K: a direct sum over the states of two coupled tops agrees with the separated product to better than one part in 10⁹.

In the basis exp(imφ), H has diagonal elements Bm² + V3/2. Since cos 3φ = ½(e^(3iφ) + e^(−3iφ)), it also has elements −V3/4 between m and m ± 3. Diagonalization gives levels E_j, and

q = (1/3) Σ_j exp(−E_j/kT).

The factor 1/3 appears because the three minima differ by permutations of identical hydrogens. The levels fall into three classes, m mod 3, and nuclear-spin symmetry restricts which class accompanies a given spin state. When the classes have equal Boltzmann sums, this restriction amounts to division by three. At 298.15 K the sum for m divisible by three differs from one third of the total by a relative 6 × 10⁻¹⁰. The convention matches one harmonic well combined with the symmetry number 6 of rigid staggered ethane. It fails when kT is no longer large compared with the tunnelling splitting of the ground level.

A closed formula starts from classical mechanics. With p = Iφ̇,

q_cl = (1/3)(1/2πħ) ∫dp exp(−p²/2IkT) ∫₀^2π dφ exp(−V/kT).

The momentum integral is √(2πIkT). Let u = V3/2kT. Since I0(u) = (1/2π)∫₀^2π exp(u cos θ)dθ is a modified Bessel function, the angular integral is 2π e^(−u) I0(u). Hence

q_cl = (1/3) [√(2πIkT)/ħ] e^(−u) I0(u).

The corresponding oscillator occupies one well. There V ≈ (9V3/4)φ², so Iω² = 9V3/2 and ω = 3√(V3/2I). With x = ħω/kT, its quantum and classical partition functions are

q_HO = Σ_n exp[−(n + ½)x] = 1/[2 sinh(x/2)],  q_HO,cl = 1/x.

The classical ratio of rotor to oscillator depends on u alone:

F(u) = q_cl/q_HO,cl = (1/3)√(2πI/kT) · 3√(V3/2I) · e^(−u) I0(u) = √(2πu) e^(−u) I0(u).

The Pitzer–Gwinn approximation assumes that quantization changes the rotor's partition function by the same factor as the oscillator's:

q_PG = q_cl (q_HO/q_HO,cl) = q_HO F(u).

At high temperature x → 0, the quantum factor tends to one and q_cl remains. For a high barrier, put θ = 3φ and expand exp[−u(1 − cos θ)] ≈ exp(−uθ²/2)(1 + uθ⁴/24). The Gaussian average ⟨θ⁴⟩ = 3/u² gives F ≈ 1 + 1/(8u), so the oscillator is recovered. Between these limits the formula is an interpolation.

Its leading quantum error can be derived. Let β = 1/kT and take the trace of exp(−βH) over plane waves, with the sum over m replaced by an integral over p = ħm. This is accurate when kT is large compared with B. Write

exp(−βH) e^(ipφ/ħ) = e^(ipφ/ħ) exp[−β(p²/2I + V)] w(φ, β),  w(φ, 0) = 1.

Differentiating with respect to β and carrying the derivatives in H through the exponentials gives, with primes for d/dφ,

∂w/∂β = (iħp/I)(w′ − βV′w) + (ħ²/2I)(w″ − 2βV′w′ − βV″w + β²V′²w).

Insert w = 1 + ħw1 + ħ²w2 + … . First order gives w1 = −(ip/2I)β²V′. At second order,

∂w2/∂β = (ip/I)(w1′ − βV′w1) + (1/2I)(β²V′² − βV″)
= (p²/2I²)(β²V″ − β³V′²) + (1/2I)(β²V′² − βV″).

Integrate over β, then average over the Gaussian momentum distribution. The term in w1 vanishes because it is odd in p, while ⟨p²⟩ = I/β:

⟨w2⟩_p = (1/2I)[β²V″/3 − β³V′²/4 + β³V′²/3 − β²V″/2]
= (1/2I)[−β²V″/6 + β³V′²/12].

The integral of (V′e^(−βV))′ over a period is zero, so the classical averages obey β⟨V′²⟩ = ⟨V″⟩. Therefore

ln q = ln q_cl − ħ²β²⟨V″⟩/(24I) + … .

For the rotor, ⟨V″⟩ = (9V3/2)⟨cos 3φ⟩ = Iω²r, where r = I1(u)/I0(u). The correction is −x²r/24. For the oscillator V″ = Iω², and the correction is −x²/24. Subtracting,

ln(q_PG/q) ≈ −(x²/24)(1 − r).

Because 0 < r < 1, Pitzer–Gwinn makes q too small at this order. It assigns the curvature of the minimum to the whole potential, although the top of the barrier has negative curvature.

The thermodynamic functions follow from U = kT² d ln q/dT and S = U/T + k ln q. A single torsional mode has no volume dependence here, so it contributes equally to U and H. Since T d/dT = −u d/du at fixed V3 and dI0/du = I1, we have d ln F/du = 1/(2u) − 1 + r, and

U_PG − U_HO = kT[u(1 − r) − ½],
S_PG − S_HO = k[ln F + u(1 − r) − ½].

For large u, using ln F ≈ 1/(8u), these become kT/(8u) and k/(4u). The cosine is softer than its parabola, so the harmonic values lie below the Pitzer–Gwinn ones. The exact energy measured from the minimum can still lie below the harmonic one at low temperature, because of the zero-point shift derived below. For small u the energy difference tends to −kT/2: a free rotor has kinetic energy kT/2, whereas a classical oscillator has kT. The entropy difference also becomes negative, because a rotor has a finite angular range and the oscillator does not. A scan from u = 0.001 to 1000 finds one sign change in each difference, at u = 0.790 for energy and 0.484 for entropy.

At low temperature Pitzer–Gwinn has two defects. It retains the zero-point energy ħω/2, whereas the quartic term of the cosine, −(27/16)V3φ⁴, lowers the ground level. With ⟨φ⁴⟩ = 3(ħ/2Iω)² = 3ħ²/(18IV3), first-order perturbation theory gives

E0 − ħω/2 ≈ −(27/16)(3/18)ħ²/I = −(9/32)ħ²/I = −9B/16.

It also leaves an entropy k/(4u) = k·kT/(2V3), linear in T. The exact model entropy is nearly zero when kT lies well below the first torsional excitation but well above the tunnelling splittings.

For ethane, the staggered and eclipsed structures were optimized with HF/6-31G(d), with spherical d functions here and below. The barrier is the density-fitted MP2/cc-pVTZ value plus the CCSD(T) − MP2 difference in 6-31G(d), with frozen cores:

V3 = 1016.0 − 41.1 = 974.9 cm⁻¹ (11.66 kJ/mol).

This assumes that the basis-set and correlation corrections are additive, and it includes no zero-point energies of other modes. The barrier is not shown to be converged to the digits given: its HF part alone moves from 1047 to 1060 cm⁻¹ between 6-31G(d) and cc-pVTZ, and the CCSD(T) correction comes from a basis without polarization functions on hydrogen. A change of 35 cm⁻¹ in V3 shifts the torsional entropy at 298.15 K by about 0.18 J/(mol K), and the harmonic errors in S and H(T) − H(0) by about 0.06 J/(mol K) and 7 J/mol. The results below are computed with unrounded values, so arithmetic on the printed figures can differ by one in the last digit. The staggered geometry gives I = 1.549 u Å² and B = 10.885 cm⁻¹. Thus

ħω = 3√(BV3) = 3√(10.885 × 974.9) = 309.0 cm⁻¹.

At 298.15 K, kT = 207.2 cm⁻¹, so u = 974.9/(2 × 207.2) = 2.352 and x = 309.0/207.2 = 1.491. With r = 0.7479 and F = 1.0762,

q_PG = 0.6122 × 1.0762 = 0.6589.

The exact value is 0.6753. The actual ln(q_PG/q) is −0.0246, and the leading formula gives −(1.491²/24)(0.2521) = −0.0234.

The exact torsional entropy is 7.11 J/(mol K), against 5.72 for the oscillator. The harmonic error, approximation minus exact, is −1.39 J/(mol K), or −0.33 cal/(mol K). The enthalpy error depends on the reference. For H(T) − H(0) it is −249 J/mol, or −0.060 kcal/mol. Measured from the potential minimum it is −172 J/mol, because the harmonic zero-point level lies 6.4 cm⁻¹, or 77 J/mol, too high. On that second reference the harmonic Gibbs energy is too high by −172 + 298.15 × 1.393 = 243 J/mol.

The errors at other temperatures, with S in J/(mol K) and H meaning H(T) − H(0) in J/mol, are:

T/K: harmonic S, H; Pitzer–Gwinn S, H
100: −0.22, −17; +0.12, +1
298.15: −1.39, −249; −0.01, −19
500: −1.88, −429; +0.02, −7
1000: −1.05, +250; +0.03, −4
1500: +0.13, +1716; +0.02, −16

The harmonic errors change sign near 890 K for H(T) − H(0) and 1440 K for S, so a small harmonic error near those temperatures is a cancellation. The Pitzer–Gwinn enthalpy error grows again between 1000 and 1500 K. Measured from the minimum its error vanishes at high temperature, since it scales as kTx² ∝ 1/T; subtracting the two different zero-point energies then leaves a limit of −77 J/mol.

These figures describe the model, whose assumptions can be partly checked. HF gradients confirm that counter-rotation of the methyl groups is a harmonic normal mode with moment I. An HF energy halfway between the conformers gives a sixfold term (V6/2)(1 − cos 6φ) with V6 = 10.1 cm⁻¹. It adds 18V6 to the curvature and raises the HF torsional quantum from 320 to 326 cm⁻¹, which agrees with the curvature obtained from the gradients to about 1 cm⁻¹. Adding this HF value of V6, taken at an interpolated geometry, to the correlated V3 in both treatments changes the harmonic errors at 298.15 K to −1.48 J/(mol K) and −265 J/mol; the mixed levels of theory make this an estimate of the size of the effect. The moment I falls by 0.8 percent from staggered to eclipsed. That variation and the coupling to other vibrations are not included in the errors above. The numerical check checks the formulas against explicit levels, quadrature and numerical derivatives.

Computed results

```
staggered: CC 1.5273 A, CH 1.0857 A, HCC 111.20 deg
eclipsed: CC 1.5409 A, CH 1.0847 A, HCC 111.66 deg
barrier HF/6-31G(d): 1046.7 cm^-1
barrier DF-MP2/cc-pVTZ: 1016.0 cm^-1
CCSD(T)-MP2 barrier correction: -41.1 cm^-1
composite V3: 974.9 cm^-1 = 11.662 kJ/mol
V6 from HF midpoint: 10.10 cm^-1
methyl moment: 3.0974 u A^2
reduced moment I: 1.5487 u A^2
change of I, eclipsed vs staggered: -0.80 percent
B: 10.885 cm^-1
harmonic quantum (V3 only): 309.04 cm^-1
HF quantum from gradients: 325.98 cm^-1
HF quantum from V3 alone: 320.22 cm^-1
HF quantum from V3 and V6: 326.34 cm^-1
exact ground level: 148.112 cm^-1
harmonic ground level: 154.518 cm^-1
zero-point shift, exact: -6.406 cm^-1
zero-point shift, -9B/16: -6.123 cm^-1
at 298.15 K: kT 207.225 cm^-1, u 2.3522, x 1.4913
I1/I0: 0.7479; F(u): 1.07619
relative effect of K parity: below 1e-12
relative symmetry-class difference: 6.4e-10
exact: q 0.67528, S 7.115 J/(mol K), H from minimum 3094.6 J/mol
harmonic: q 0.61222, S 5.722 J/(mol K), H from minimum 2922.2 J/mol
classical: q 0.72164, S 6.375 J/(mol K), H from minimum 2709.4 J/mol
Pitzer-Gwinn: q 0.65886, S 7.105 J/(mol K), H from minimum 3152.6 J/mol
ln(q_PG/q): actual -0.02461, leading formula -0.02336
errors = approximation - exact; S in J/(mol K), H(T)-H(0) in J/mol
T/K  S  dS_harm  dS_PG  H(T)-H(0)  dH_harm  dH_PG
100.00  0.752  -0.215  0.122  60.6  -16.7  0.9
200.00  4.023  -0.826  0.003  557.7  -108.9  -15.8
298.15  7.115  -1.393  -0.010  1322.8  -249.0  -18.6
500.00  11.443  -1.884  0.020  3008.1  -428.9  -6.8
1000.00  16.168  -1.046  0.026  6352.2  250.3  -4.4
1500.00  18.324  0.131  0.017  8998.1  1716.3  -15.7
298.15 K harmonic S error: -1.393 J/(mol K) = -0.333 cal/(mol K)
298.15 K harmonic H(T)-H(0) error: -249.0 J/mol = -0.0595 kcal/mol
298.15 K harmonic error of H from minimum: -172.4 J/mol
with V6: harmonic S error -1.477 J/(mol K), H(T)-H(0) error -264.6 J/mol
PG-harmonic sign change, H: u 0.7900, T 888 K
PG-harmonic sign change, S: u 0.4840, T 1449 K
exact-harmonic sign change, H(T)-H(0): 889 K
exact-harmonic sign change, S: 1441 K
```
